# Lorentzian noise of a two-state trap and its corner frequency

## 1. Equal rates

A trap near the channel of a small transistor holds either no extra electron or one. Each change of state moves the current by a fixed amount $\Delta I$. Suppose first that the trap switches with the same probability per unit time $\lambda$ in either state, whatever its past. The number $K$ of switches in a time $t$ then follows a Poisson distribution with mean $\lambda t$.

Measured from its mean, the current is $+\Delta I/2$ or $-\Delta I/2$. The product of two values separated by $t$ is $+\Delta I^2/4$ if $K$ is even and $-\Delta I^2/4$ if $K$ is odd. Its average is

$$C(t)=\frac{\Delta I^2}{4}\sum_{K=0}^{\infty}(-1)^K\frac{(\lambda t)^K}{K!}e^{-\lambda t}=\frac{\Delta I^2}{4}e^{-2\lambda t}.$$

The memory decays at the rate $2\lambda$, twice the switching rate of either state. One factor $e^{-\lambda t}$ normalizes the Poisson distribution; the other comes from the alternating signs. With unequal rates, $2\lambda$ becomes the sum of the two rates, and this sum sets the corner of the noise spectrum.

## 2. Model and conventions

Let $n(t)=0$ for an empty trap and $n(t)=1$ for a filled one. The current is

$$I(t)=I_0-\Delta I\,n(t).$$

An empty trap captures an electron with probability $c\,dt$ in a short time $dt$; a filled trap emits with probability $e\,dt$. In this text $e$ is the emission rate, $q$ the elementary charge, and exponentials with base $e$ are recognized by their exponents. The assumptions are:

- $c$ and $e$ are constant in time, which requires steady bias and temperature.
- The chance of switching does not depend on how long the present state has lasted.
- The current follows the trap without delay.

The rates are independent in the sense that they are two separate parameters and that successive dwell times are statistically independent. In thermal equilibrium their ratio is still fixed by the trap level (Section 6).

The probability $Q(t)$ that an empty trap has not yet captured obeys $dQ/dt=-cQ$ with $Q(0)=1$, so $Q=e^{-ct}$. The mean empty dwell is $\int_0^\infty Q\,dt=1/c$. In the same way the mean filled dwell is $1/e$.

The spectrum $S(f)$ is one-sided: it is defined for $f>0$, and its integral over positive frequencies is the variance of the current. With $\omega=2\pi f$ and $\delta I=I-\langle I\rangle$,

$$S(f)=\lim_{T\to\infty}\frac{2}{T}\left\langle\left|\int_0^T\delta I(t)e^{-i\omega t}dt\right|^2\right\rangle .$$

Subtracting the mean removes the line at zero frequency.

## 3. From rates to covariance

Let $P(t)$ be the probability that the trap is filled. Capture adds to it and emission subtracts:

$$\frac{dP}{dt}=c(1-P)-eP=c-(c+e)P.$$

Setting the derivative to zero gives the stationary occupancy

$$p=\frac{c}{c+e},\qquad 1-p=\frac{e}{c+e}.$$

Since $c=(c+e)p$, the equation becomes $d(P-p)/dt=-(c+e)(P-p)$. Its solution is

$$P(t)=p+[P(0)-p]e^{-t/\tau},\qquad \frac1\tau=c+e.$$

The rates add because an excess of filled probability both raises the loss by emission and lowers the gain by capture.

The covariance needs the joint probability that the trap is filled at time zero and again at $t>0$. The first event has probability $p$. Given it, $P(0)=1$, so

$$\langle n(0)n(t)\rangle=p\left[p+(1-p)e^{-t/\tau}\right].$$

Subtracting $\langle n\rangle^2=p^2$ and multiplying by $(-\Delta I)^2=\Delta I^2$ gives

$$C(t)=\Delta I^2\,p(1-p)\,e^{-|t|/\tau}.$$

The modulus covers negative $t$, since the covariance of a stationary signal is even. The sign of the current step has dropped out. For $c=e=\lambda$ this returns the result of Section 1.

## 4. From covariance to spectrum

Writing the squared modulus as a double integral gives

$$\frac2T\int_0^T\!\!dt\int_0^T\!\!dt'\,C(t-t')e^{-i\omega(t-t')}.$$

Put $s=t-t'$. For a given $s$ between $-T$ and $T$, the other variable covers a length $T-|s|$. Because $C$ is even, the sine part cancels and the two halves are equal:

$$S_T(f)=4\int_0^T\left(1-\frac sT\right)C(s)\cos(\omega s)\,ds.$$

As $T\to\infty$ the bracket tends to one wherever $C$ is appreciable. The remaining integral is

$$\int_0^\infty e^{-s/\tau}\cos(\omega s)\,ds=\mathrm{Re}\,\frac{1}{1/\tau+i\omega}=\frac{\tau}{1+\omega^2\tau^2}.$$

Therefore

$$\boxed{S(f)=\frac{4\Delta I^2p(1-p)\tau}{1+(2\pi f\tau)^2}
=\frac{4\Delta I^2\,ce/(c+e)}{(c+e)^2+(2\pi f)^2}}$$

The second form follows from $p(1-p)=ce\,\tau^2$ on multiplying numerator and denominator by $1/\tau^2$. A two-sided spectrum in $f$ has half this height.

The finite record leaves a small bias. Its leading part comes from the term $-s/T$. With $x=\omega\tau$,

$$\int_0^\infty s\,e^{-s/\tau}\cos(\omega s)\,ds=\mathrm{Re}\frac{\tau^2}{(1+ix)^2}=\tau^2\frac{1-x^2}{(1+x^2)^2}.$$

Dividing by the main integral gives

$$\frac{S_T}{S}-1\simeq-\frac{\tau}{T}\,\frac{1-x^2}{1+x^2},$$

apart from terms that carry $e^{-T/\tau}$. To this order the bias, relative to the spectrum at the same frequency, does not exceed $\tau/T$ in size. It concerns the ensemble average with the true mean subtracted, not the scatter of one record.

## 5. The corner and the two limits

The denominator doubles when $2\pi f\tau=1$. The corner frequency is thus

$$\boxed{f_c=\frac{1}{2\pi\tau}=\frac{c+e}{2\pi}}$$

and $S(f)=S(0)/[1+(f/f_c)^2]$. In a plot of $\sqrt{S}$, in A/$\sqrt{\mathrm{Hz}}$, the corner lies at $1/\sqrt2$ of the plateau, not at one half.

Two other properties locate the same frequency. With $u=f/f_c$, the product $fS$ is proportional to $u/(1+u^2)$, whose derivative has the numerator $1-u^2$. Hence $fS$ peaks at $f_c$, which helps when a $1/f$ background hides the plateau, because such a background adds only a constant to $fS$. This needs an exponent of exactly one: a background $\propto f^{-0.9}$ or $f^{-1.1}$ that equals $2S(0)$ at the corner moves the peak to about $1.7f_c$ or $0.6f_c$. A white background also shifts the peak and should be subtracted first. Also,

$$\int_0^F S\,df=S(0)f_c\arctan\frac{F}{f_c}.$$

At $F=f_c$ the arctangent is $\pi/4$, half its final value $\pi/2$, so half the noise power lies below the corner. The total is $S(0)f_c\pi/2=\Delta I^2p(1-p)$, the variance, which confirms the factor 4.

**Low frequency.** The plateau is

$$S(0)=4\Delta I^2\frac{ce}{(c+e)^3}.$$

If $e$ is held fixed while $c$ is varied, the derivative of $c/(c+e)^3$ vanishes when $c+e=3c$. The plateau is then highest at $c=e/2$, or $p=1/3$. The variance peaks at $p=1/2$ instead; the difference arises because raising $c$ also shortens $\tau$.

**High frequency.** For $f\gg f_c$,

$$S(f)\to\frac{2\Delta I^2r}{(2\pi f)^2},\qquad r=(1-p)c+pe=\frac{2ce}{c+e}.$$

Here $r$ is the mean number of transitions per second, captures and emissions together. The tail counts steps: it depends on the two rates only through $r$. It ends where the finite duration of a step or the amplifier bandwidth is resolved.

**Unequal rates.** If $c\ll e$, the trap is mostly empty and $f_c\to e/(2\pi)$. The signal consists of rare pulses of mean length $1/e$, and the corner reflects the pulse length rather than the long wait between pulses. If $e\ll c$ the roles are exchanged. The faster rate governs the corner in both cases.

## 6. Recovering the rates

A fit of the spectrum gives two numbers, $S(0)$ and $f_c$, for three unknowns, $\Delta I$, $c$ and $e$. The step can be read from the time record. Then

$$p(1-p)=\frac{\pi S(0)f_c}{2\Delta I^2}$$

has two roots, $p$ and $1-p$, because exchanging $c$ and $e$ leaves the spectrum unchanged. The fraction of time spent at the filled-state current selects the root, provided that the sign of the step is known. The rates are

$$c=2\pi f_c\,p,\qquad e=2\pi f_c(1-p).$$

If the trap exchanges electrons with one reservoir in equilibrium at Fermi energy $E_F$, the filled and empty probabilities have the ratio

$$\frac{p}{1-p}=e^{-(E_T-E_F)/kT}.$$

The effective level $E_T$ absorbs the numbers of internal states: if these are $g_1$ filled and $g_0$ empty, $E_T$ is the bare level minus $kT\ln(g_1/g_0)$. Since $p/(1-p)=c/e$,

$$E_T-E_F=kT\ln\frac ec.$$

**Sampled data.** Let the current be sampled instantaneously at intervals $h$, without a filter. Put $\rho=e^{-h/\tau}$ and $\theta=\omega h$. Replacing the time integral by a sum gives

$$S_h=2h\Delta I^2p(1-p)\left[1+2\sum_{k=1}^{\infty}\rho^k\cos k\theta\right]
=\frac{2h\Delta I^2p(1-p)(1-\rho^2)}{1-2\rho\cos\theta+\rho^2}.$$

The geometric series was summed with $z=\rho e^{i\theta}$, for which the bracket is $\mathrm{Re}[(1+z)/(1-z)]$. At zero frequency $(1+\rho)/(1-\rho)=\coth(h/2\tau)\simeq 2\tau/h+h/(6\tau)$, so aliasing raises the plateau by the relative amount $h^2/(12\tau^2)$ for $h\ll\tau$. Unfiltered samples should be fitted with $S_h$ when this matters.

## 7. Why the absence of memory matters

Mean dwell times alone do not fix the spectrum. Let filled dwells $F$ and empty dwells $E$ be independent, with general distributions, finite variances $\sigma_F^2$ and $\sigma_E^2$, and mean cycle length $\mu=\langle F\rangle+\langle E\rangle$. Over one cycle the filled time exceeds its expected share by

$$F-p(F+E)=(1-p)F-pE.$$

This has zero mean, because $p=\langle F\rangle/\mu$. A long record contains about $T/\mu$ cycles, whose variances add. The definition of the spectrum at low frequency then gives

$$S(0)=\frac{2\Delta I^2}{\mu}\left[(1-p)^2\sigma_F^2+p^2\sigma_E^2\right].$$

For exponential dwells $\sigma_F=1/e$ and $\sigma_E=1/c$. Both terms in the bracket equal $\tau^2$, and $1/\mu=ce/(c+e)=ce\,\tau$. The result is $4\Delta I^2ce\,\tau^3=4\Delta I^2p(1-p)\tau$, the earlier plateau reached by a different route.

Gamma-distributed dwells of shape 4 have one quarter of the exponential variance at the same mean, so their plateau is one quarter as high. Simulated records with such dwells, $c=200$ s$^{-1}$ and $e=600$ s$^{-1}$ gave 0.267 of the Lorentzian value at 16 Hz. Most of the excess over 0.25 comes from the finite frequency: the exact spectrum for these dwells is 0.260 of the Lorentzian at 16 Hz, and the remainder is about the sampling scatter of 0.006. A histogram of dwell times should therefore be checked for exponential form before rates are taken from a corner.

## 8. Worked example: a trap in an AlN gate insulator

The device is a small field-effect transistor at 300 K with an amorphous AlN gate insulator, taken to have no net polarization. The channel measures 40 nm by 40 nm, the film is 5 nm thick with a rough relative permittivity of 8.5, and the trap lies 1 nm from the channel. The rates are chosen as $c=200$ s$^{-1}$ and $e=600$ s$^{-1}$.

**Corner.** The sum of the rates is 800 s$^{-1}$, so

$$\tau=1.25\ \mathrm{ms},\qquad f_c=\frac{800\ \mathrm{s^{-1}}}{2\pi}=127\ \mathrm{Hz}.$$

The occupancy is $200/800=0.25$ and $p(1-p)=0.1875$. As a test, the covariance was computed from the matrix exponential of the two rate equations and integrated numerically; it gave half power at 127.3 Hz. In a second test, 2000 simulated records of 0.5 s were Fourier transformed by the definition at frequencies from 16 Hz to 1 kHz. A Lorentzian with free height and corner gave 128.6 Hz, within about 1% of the formula.

**Current step.** The gate capacitance per area is $C_g=1.5$ µF/cm². An overdrive $V_g=0.5$ V gives a sheet density $C_gV_g/q=4.7\times10^{12}$ cm$^{-2}$, or $N=75$ electrons in the channel. With mobility $\mu_e=200$ cm²/Vs, drain bias $V_d=0.02$ V and equal width and length,

$$I=\mu_eC_gV_gV_d=3.0\ \mathrm{\mu A}.$$

A trapped electron at depth $z$ in a film of thickness $d$ induces image charge in both the channel and the gate. Treat these as plates at fixed potential. The fields on the two sides satisfy $\mathcal E_1z=\mathcal E_2(d-z)$, so the channel's share is $(d-z)/d=1-1/5=0.8$. Averaging Poisson's equation over the area gives the same share for a point charge far from the edges. Directly opposite the trap, an ideal plate would carry about $1/(2\pi z^2)=1.6\times10^{13}$ elementary charges per cm², more than three times the sheet density of the channel. The channel cannot lose that many electrons there, so its local response is not linear. A depleted spot also forces the current to flow around it: a small insulating disc in a wide conducting sheet lowers the conductance by twice its share of the area. That factor of two is the limit for a fully emptied disc; where the sheet conductance is reduced only by a fraction $x$, the factor is $2/(2-x)$, between one and two. The step below ignores this, so it is only an estimate and may be too small by a factor between one and two, and the noise by the square of that factor. The picture is itself rough: a disc holding the lost charge has a radius near 2 nm, less than the mean free path of about 5 nm and the Fermi wavelength of about 16 nm, so part of the effect is better treated as the scattering of Section 9. Spreading the lost charge evenly over the channel gives

$$\frac{\Delta I}{I}=\frac{0.8}{75}=1.1\%,\qquad \Delta I=32\ \mathrm{nA}.$$

**Spectrum.** The plateau is

$$S(0)=4(32\ \mathrm{nA})^2(0.1875)(1.25\times10^{-3}\ \mathrm{s})=0.96\ \mathrm{nA^2/Hz}.$$

It falls to 0.48 nA²/Hz at the corner and to 0.0095 nA²/Hz at ten times the corner, a factor $1+10^2=101$ below the plateau. The thermal noise $4kTI/V_d$ is $2.5\times10^{-6}$ nA²/Hz. The two are equal at $f_c\sqrt{S(0)/S_{\rm th}-1}\approx79$ kHz, with amplifier noise left out.

**Trap level.** The rate ratio gives $E_T-E_F=kT\ln3=28$ meV. The drain bias is $0.77\,kT/q$, so the local Fermi energy varies along the channel by up to 20 meV. Without the trap's lateral position, the level relative to the source is uncertain by a comparable amount.

## 9. What a real device changes

The AlN permittivity, barrier and trap density used here are rough values, and the 20 mV drain bias is deliberately small. Two assumptions that may fail in a real device of this kind are that a trap changes the carrier number alone and that one trap acts by itself.

**Scattering.** A charged trap also lowers the mobility. If filling it adds $\alpha/A$ to the inverse mobility, with $A$ the channel area, the relative step gains $\alpha\mu_e/A$ to first order. For a rough $\alpha=10^{-15}$ V s the step grows by a factor 2.2 and the noise by 4.7. If the trap is instead charged when empty, the two contributions have opposite signs and nearly cancel for these numbers. The height can thus be several times larger or very much smaller than the value above, while the corner is unaffected at given rates.

**Other traps.** A rough density of $10^{12}$ cm$^{-2}$ eV$^{-1}$ gives on average 1.7 traps within an energy window of $4kT$. If they are placed at random, the chance of finding no other is $e^{-1.7}\approx0.2$. A clean single Lorentzian therefore suggests one of the minority of devices without other active traps, or other traps that go unseen because their corners lie outside the measured band or close to the first, or because their steps are small. Independent traps have no cross-covariance, so their spectra add. If many traps have equal variance $v$ and a uniform density $g$ per unit of $\ln\tau$, the sum is

$$\int_0^\infty\frac{g\,d\tau}{\tau}\,\frac{4v\tau}{1+\omega^2\tau^2}=4gv\,\frac{\pi}{2\omega}=\frac{gv}{f}.$$

The corners merge into $1/f$ noise. With a finite range of $\tau$, this holds between the lowest and highest corners, away from both.

**Temperature.** Suppose each rate is an attempt frequency of $10^{13}$ s$^{-1}$, times a tunnelling factor $e^{-2\kappa z}$, times a thermal factor $e^{-B/kT}$. Here $\kappa=\sqrt{2mU}/\hbar$, with a rough barrier $U=2$ eV and a mass $m$ of 0.3 electron masses. The chosen rates then imply $B=0.43$ eV for capture and 0.40 eV for emission. With bias, barriers and prefactors held fixed, the corner moves from 127 Hz at 300 K to 212 Hz at 310 K and 1.7 kHz at 358 K. Ten kelvin of unnoticed heating thus shifts it by a factor of about 1.7, far more than the fitting error above.

**Smaller effects.** For one channel subband with mass 0.2 and two valleys, the finite density response is in series with the gate capacitance and lowers it by about 8%. The finite depth of the channel charge, left out here, lowers it further and can be the larger correction. The overdrive alone puts 1 MV/cm across the film, against a rough breakdown field of 5 MV/cm. If the thermal factor is the same for both electrodes, the tunnelling estimate puts exchange with the gate at no more than about $3\times10^{-9}$ of that with the channel. Emission to the gate may need less thermal activation, because the gate's Fermi level is lower; with no thermal barrier at all it would reach at most about 2% of the emission to the channel. One reservoir is a fair approximation for $U=2$ eV, $m=0.3$ and 1 MV/cm, but these bounds depend exponentially on those rough values. A mass of 0.25 or a doubled field raises the unactivated emission to the gate to several per cent or more, and $U=1.5$ eV raises it to a third or more of the emission to the channel. The same tunnelling estimate gives a direct leakage of at most about $10^{-19}$ A for the chosen values; leakage through chains of defects is not included and may be larger.

The numerical output below lists the inputs and results.

## Computed values

```
Capture rate c: 200 1/s
Emission rate e: 600 1/s
Mean empty dwell: 5 ms
Mean filled dwell: 1.667 ms
Mean occupancy p: 0.25
Occupancy variance p(1-p): 0.1875
Correlation time tau: 1.25 ms
Corner frequency: 127.3 Hz
Half-power frequency by quadrature: 127.3 Hz
Frequency of maximum f*S by quadrature: 127.3 Hz
Corner fitted to simulated records: 128.6 Hz
Mean ratio simulated/derived spectrum: 0.9983
Fraction of noise power below corner: 0.5
Switching rate, formula: 300 1/s
Switching rate, simulated: 299.6 1/s
Lowest simulated frequency: 16 Hz
Gamma dwells (shape 4), ratio there: 0.267
Temperature: 300 K
Channel width and length, each: 40 nm
AlN thickness: 5 nm
Trap depth from channel: 1 nm
AlN relative permittivity (rough): 8.5
Gate overdrive: 0.5 V
Drain bias: 0.02 V
Mobility: 200 cm2/Vs
Gate capacitance: 1.505 uF/cm2
Channel sheet density: 4.7e+12 1/cm2
Electrons in channel: 75.2
Channel current: 3.01 uA
Image-charge share in channel: 0.8
Threshold shift: 5.32 mV
Relative current step: 1.06 %
Current step: 32 nA
Noise plateau S(0): 0.963 nA^2/Hz
Noise at corner: 0.481 nA^2/Hz
Noise at 10 corners: 0.00953 nA^2/Hz
Trap level minus local Fermi level: 28.4 meV
AlN barrier (rough): 2 eV
AlN tunnelling mass (rough): 0.3 electron masses
Attempt frequency (rough): 1e+13 1/s
Implied capture barrier: 0.432 eV
Implied emission barrier: 0.403 eV
Corner at 310 K: 212 Hz
Corner at 358 K: 1.67e+03 Hz
Scattering coefficient (rough): 1e-15 V s
Step factor with added scattering: 2.17
Noise factor with added scattering: 4.73
Trap density (rough): 1e+12 1/(cm2 eV)
Mean number of active traps within 4kT: 1.7
Chance of no other active trap: 0.19
Thermal noise: 2.49e-06 nA^2/Hz
Trap noise equals thermal noise at: 79.1 kHz
Channel mass 0.2 electron masses, valleys 2
Gate/channel-response capacitance ratio: 8.5 %
Gate/channel exchange ratio, upper bound: 3e-09
Gate leakage, upper estimate: 1e-19 A
Insulator field 1 MV/cm, rough breakdown 5 MV/cm
Drain bias over kT/q: 0.77
```
